\section*{Counting Frank loops in InP with a 220 reflection}

\section*{Problem}

An InP wafer with a (001) surface has been implanted and annealed. A plan-view foil, viewed close to $[001]$, contains Frank loops: discs of one extra $\{111\}$ bilayer, with Burgers vectors of type $\tfrac a3\langle111\rangle$. Two images are taken of the same area. With $\mathbf g=220$ there are $5.0\times10^{10}$ strongly contrasted loops per cm$^2$; with $\mathbf g=2\bar20$ there are $3.0\times10^{10}$ per cm$^2$. Take the loop radius as $R_0=10$ nm.

(a) Which loop orientations satisfy $\mathbf g\cdot\mathbf b=0$ for 220? (b) What is the total loop density, and how many atoms do the loops store? (c) Does a loop with $\mathbf g\cdot\mathbf b=0$ leave no trace in the image?

\section*{A tempting solution}

There are four $\{111\}$ orientations. For 220 the product $\mathbf g\cdot\mathbf b$ vanishes for two of them, so half the loops are missing from the image. The total is therefore
\[
N=2\times5.0\times10^{10}=1.0\times10^{11}\ \text{cm}^{-2}.
\]
The missing loops have $\mathbf g\cdot\mathbf b=0$, so the diffracting planes are undisturbed and these loops give no contrast at all.

\section*{Where it fails}

The statement about two orientations is right. Two inferences from it are not. Half of the \emph{orientations} need not be half of the \emph{loops}: that requires equal populations, and the second image contradicts them. And the image responds to $\mathbf g\cdot\mathbf u$, where $\mathbf u(\mathbf r)$ is the displacement field, which is not everywhere parallel to $\mathbf b$.

\section*{What the image responds to}

Write the crystal potential as a Fourier series with terms $U_{\mathbf g}e^{2\pi i\mathbf g\cdot\mathbf r}$, where $\mathbf g=(hkl)/a$ carries no factor $2\pi$. Material now at $\mathbf r$ came from $\mathbf r-\mathbf u$, so
\begin{equation}
U_{\mathbf g}\;\to\;U_{\mathbf g}\,e^{-i\alpha},\qquad \alpha=2\pi\,\mathbf g\cdot\mathbf u(\mathbf r).
\end{equation}
The fast electron obeys $\nabla^2\psi+4\pi^2(K^2+U)\psi=0$, with $U$ the potential in units of squared wave number. Keep two beams,
\[
\psi=\phi_0(z)e^{2\pi i\mathbf k\cdot\mathbf r}+\phi_g(z)e^{2\pi i(\mathbf k+\mathbf g)\cdot\mathbf r},\qquad k^2=K^2+U_0 ,
\]
treat each column along the beam separately, and drop second derivatives of the slowly varying amplitudes. Collecting the terms of each plane wave gives
\begin{align}
4\pi i k_z\phi_0'+4\pi^2U_{-\mathbf g}e^{i\alpha}\phi_g&=0,\\
4\pi i k_z\phi_g'+4\pi^2\left(k^2-|\mathbf k+\mathbf g|^2\right)\phi_g+4\pi^2U_{\mathbf g}e^{-i\alpha}\phi_0&=0 .
\end{align}
Define the deviation parameter by $2k_zs=k^2-|\mathbf k+\mathbf g|^2$ and the extinction distance by $1/\xi=U_{\mathbf g}/k_z$. For 220 in zincblende the two atoms of the basis, separated by $\tfrac a4[111]$, scatter with relative phase $e^{-2\pi i(2+2)/4}=1$. Hence $U_{\mathbf g}=U_{-\mathbf g}$ and one $\xi$ serves both equations. Division by $4\pi ik_z$ yields
\[
\phi_0'=\frac{i\pi}{\xi}e^{i\alpha}\phi_g,\qquad
\phi_g'=\frac{i\pi}{\xi}e^{-i\alpha}\phi_0+2\pi is\,\phi_g .
\]
Setting $\phi_0=Te^{i\pi sz}$ and $\phi_g=Se^{i\pi sz}$ makes them symmetric:
\begin{equation}
T'=i\pi\left(-sT+q\,e^{i\alpha}S\right),\qquad
S'=i\pi\left(q\,e^{-i\alpha}T+sS\right).
\label{twobeam}
\end{equation}
Here $q=1/\xi$, or $q=(1+i\eta)/\xi$ when absorption is included through a ratio $\eta$; mean absorption multiplies both amplitudes equally and cancels from relative contrast.

The displacement enters only through $\alpha$. A column with $\mathbf g\cdot\mathbf u=0$ at every depth looks like perfect crystal. Crossing a loop, $\mathbf u$ jumps by $\mathbf b$ and $\alpha$ by $2\pi\mathbf g\cdot\mathbf b$. An integer $\mathbf g\cdot\mathbf b$ makes the phase factor of the jump unity, so the fault itself gives no fringes; but if the integer is not zero, the strain that accompanies $\mathbf b$ still acts.

\section*{(a) The four orientations}

Let $\mathbf b=\tfrac a3[s_1s_2s_3]$ with each $s_i=\pm1$. Of the eight vectors, opposite pairs share a habit plane, which leaves four orientations. Reversing $\mathbf b$ exchanges interstitial and vacancy loops and leaves $|\mathbf g\cdot\mathbf b|$ unchanged. For $\mathbf g=(220)/a$,
\begin{equation}
\mathbf g\cdot\mathbf b=\frac{2s_1+2s_2+0\cdot s_3}{3}=\frac{2(s_1+s_2)}3 .
\end{equation}
This vanishes when $s_1=-s_2$:
\begin{align*}
[111],\ [11\bar1]:&\quad \mathbf g\cdot\mathbf b=\tfrac43,\\
[1\bar11],\ [\bar111]:&\quad \mathbf g\cdot\mathbf b=0 .
\end{align*}
So 220 hides two of the four, in the sense of the criterion. For the visible pair the phase jump is $2\pi\cdot\tfrac43=2\pi+\tfrac{2\pi}3$, equivalent to $120^\circ$, so the fault can give contrast, by an amount that depends on its depth and on $s$.

For the other pair the fault is invisible in a strict sense, including the inserted bilayer. Let $\mathbf t=\tfrac a2[s_1s_20]$, a lattice vector that leads from one $\{111\}$ bilayer to the next. The step normal to the bilayers is $\mathbf b$, so the sideways part is $\boldsymbol\delta=\mathbf t-\mathbf b$. Whatever the stacking order, bilayer $j$ sits at $j\mathbf b+m_j\boldsymbol\delta$ with integer $m_j$, apart from lattice vectors within the layer. For $s_1=-s_2$,
\[
\mathbf g\cdot\mathbf t=s_1+s_2=0,\qquad \mathbf g\cdot\mathbf b=0,\qquad \mathbf g\cdot\boldsymbol\delta=0 .
\]
Every bilayer then scatters in phase, and a stacking mistake makes no difference to this reflection.

Other reflections follow from $\mathbf g\cdot\mathbf b=(hs_1+ks_2+ls_3)/3$. For $2\bar20$ the result is $2(s_1-s_2)/3$, which hides $[111]$ and $[11\bar1]$, the complementary pair. For 400 it is $4s_1/3$, which hides none. If $h,k,l$ are all odd, the numerator is a sum of three odd numbers, hence odd, and cannot vanish: no such reflection, 111 included, hides a Frank loop by this criterion.

\section*{(b) The total density}

Let $N_A$ be the density of loops with $s_1=s_2$ and $N_B$ that with $s_1=-s_2$. If strong contrast identifies the loops with $\mathbf g\cdot\mathbf b\neq0$, then $N(220)=N_A$ and $N(2\bar20)=N_B$. Each loop is counted once in the pair of images:
\begin{equation}
N=N(220)+N(2\bar20)=(5.0+3.0)\times10^{10}=8.0\times10^{10}\ \text{cm}^{-2}.
\end{equation}
Doubling the 220 count gave $1.0\times10^{11}$ cm$^{-2}$, which is 25\% above this sum. A 400 image offers a check, since all four orientations have $|\mathbf g\cdot\mathbf b|=\tfrac43$ there and it should show $N$ directly.

Does symmetry not enforce $N_A=N_B$? The two classes differ in the sign of $s_1s_2$. The point operations of zincblende that keep the outward normal $[001]$ are the identity, the twofold rotation $(x,y)\to(-x,-y)$, and the mirrors $(x,y)\to(y,x)$ and $(x,y)\to(-y,-x)$. Each preserves $s_1s_2$, so none carries a loop from one class to the other. The fourfold rotation $(x,y)\to(-y,x)$ would reverse $s_1s_2$, but it is not a symmetry of zincblende, because it exchanges the two polar senses of $\langle111\rangle$. It does belong to the full cubic point group, as in diamond-structure silicon. There, equal mean populations follow if the surface, implantation and annealing respect the same fourfold symmetry; a tilted beam or a miscut surface can break it. In InP equality may occur, but this symmetry does not guarantee it. In the bulk the operation $(x,y,z)\to(-y,x,-z)$ of zincblende does exchange the two classes, so the four orientations are equivalent there. An imbalance can arise only through the direction set by the surface and the implant.

The loops store atoms because each is an extra bilayer, as the problem states; the value of $|\mathbf g\cdot\mathbf b|$ alone could not distinguish them from vacancy loops. The cubic cell holds 8 atoms in $a^3$, and the bilayer spacing is $|\mathbf b|=a/\sqrt3$. With $a=0.587$ nm the areal density of one bilayer is
\begin{equation}
\frac8{a^3}\,\frac a{\sqrt3}=\frac8{\sqrt3\,a^2}=13.4\ \text{nm}^{-2},
\end{equation}
indium and phosphorus together. A loop holds $\pi(10\ \text{nm})^2\times13.4\ \text{nm}^{-2}\approx4.21\times10^3$ atoms, and the loops together store
\[
8.0\times10^{10}\times4.21\times10^3\approx3.4\times10^{14}\ \text{atoms cm}^{-2}.
\]

\section*{(c) What remains of a hidden loop}

\subsection*{The field of a loop element}

Take an infinite isotropic medium with shear modulus $\mu$, Poisson ratio $\nu$ and $\lambda=2\mu\nu/(1-2\nu)$. Let $\mathbf n$ be the loop normal and $b=|\mathbf b|$. Inserting material of thickness $b$ over an area $dA$ is equivalent to the force dipole
\[
P_{kl}=b\,dA\,(\lambda\delta_{kl}+2\mu n_kn_l),
\]
the stress that would squeeze the inserted layer to zero thickness, times its volume. Its displacement is $du_m=-P_{kl}\,\partial_lG_{mk}$, with
\[
G_{mk}=\frac1{16\pi\mu(1-\nu)R}\left[(3-4\nu)\delta_{mk}+e_me_k\right].
\]
Here $R$ is the distance from the element and $\mathbf e$ the unit vector from it to the field point. Differentiation gives
\[
\partial_lG_{mk}=\frac{-(3-4\nu)\delta_{mk}e_l+\delta_{ml}e_k+\delta_{kl}e_m-3e_me_ke_l}{16\pi\mu(1-\nu)R^2}.
\]
With $c=\mathbf e\cdot\mathbf n$, the two contractions of the numerator are
\begin{align*}
\delta_{kl}:&\quad -(3-4\nu)\mathbf e+\mathbf e+3\mathbf e-3\mathbf e=-2(1-2\nu)\mathbf e,\\
n_kn_l:&\quad -2(1-2\nu)c\,\mathbf n+(1-3c^2)\mathbf e .
\end{align*}
Multiply the first by $\lambda$, which gives $-4\mu\nu\,\mathbf e$, and the second by $2\mu$. Adding them and applying the minus sign,
\begin{equation}
d\mathbf u=\frac{b\,dA}{8\pi(1-\nu)R^2}\left\{2(1-2\nu)c\,\mathbf n+\left[3c^2-(1-2\nu)\right]\mathbf e\right\}.
\label{element}
\end{equation}

The normalization can be checked just above the loop plane. There $c\,dA/R^2=d\Omega$ covers a half-space of directions, so $\int c\,dA/R^2=2\pi$ and $\int c^3dA/R^2=2\pi\int_0^1c^2dc=2\pi/3$. The normal component of (\ref{element}) contains $(1-2\nu)c+3c^3$, hence
\[
u_n=\frac b{8\pi(1-\nu)}\left[2\pi(1-2\nu)+2\pi\right]=\frac b2 .
\]
Below the plane $c$ changes sign and $u_n=-b/2$. The jump is $b$, as required.

\subsection*{The part that g can see}

When $\mathbf g\cdot\mathbf n=0$, equation (\ref{element}) leaves
\begin{equation}
\mathbf g\cdot d\mathbf u=\frac{b\,dA}{8\pi(1-\nu)R^2}\left[3c^2-(1-2\nu)\right]\mathbf g\cdot\mathbf e ,
\end{equation}
which is not zero in general. A circular loop has axial symmetry and mirror planes through its axis, so its total field is $\mathbf u=u_n\mathbf n+u_\rho\hat{\boldsymbol\rho}$, with $\hat{\boldsymbol\rho}$ pointing radially in the loop plane. For a hidden loop $\mathbf g\cdot\mathbf u=u_\rho\,\mathbf g\cdot\hat{\boldsymbol\rho}$. Far away in the loop plane, at distance $r\gg R_0$, we have $c=0$ and total area $\pi R_0^2$, so
\[
u_\rho\simeq-\frac{(1-2\nu)\,b}{8(1-\nu)}\frac{R_0^2}{r^2}.
\]
In the incompressible limit $\nu\to\tfrac12$ this in-plane value vanishes, but the term $3c^2$ keeps the field alive above and below the plane. No choice of $\nu$ removes the residual strain everywhere.

Symmetry guarantees one straight line without contrast; elsewhere the contrast can also pass through zero where it changes sign. For a beam along $[001]$, take columns through image points with $x=-y$, measured from the loop centre. Then $\mathbf g\cdot\mathbf r=0$ at every depth. Since $\mathbf g\cdot\mathbf n=0$ too, the radial vector $\mathbf r-(\mathbf r\cdot\mathbf n)\mathbf n$ is perpendicular to $\mathbf g$, and $\alpha=0$ along the whole column. In this model the residual image of a hidden loop is therefore divided by a line without contrast, which runs through its centre perpendicular to $\mathbf g$.

\subsection*{How strong the residue is}

Equations (\ref{twobeam}) were solved with the field (\ref{element}) integrated over the loop. The loop centre lies 60 nm deep in a 135 nm foil, with $\xi=60$ nm, $\eta=0.10$ and $\nu=0.28$. Contrast means $I/I_0-1$, where $I=|T|^2$ is the bright-field intensity and $I_0$ that of the perfect foil. Its root-mean-square (rms) value is taken over a field of 40 nm by 40 nm around one loop. Two settings of $w=s\xi$ were used, all else fixed.

\begin{center}
\begin{tabular}{lcc}
loop axis & rms, $w=0$ & rms, $w=1$\\
$[111]$ & 42\% & 50\%\\
$[11\bar1]$ & 38\% & 30\%\\
$[1\bar11]$, $[\bar111]$ & 15\% & 7.5\%
\end{tabular}
\end{center}

The answer to (c) is no. At $w=0$ a hidden loop has 0.39 of the rms contrast of the weaker visible one, and within the 40 nm field its contrast exceeds 10\% over about 790 nm$^2$, about half the field; part of the weak image extends beyond it. At $w=1$ the ratio is 0.25 and the area falls to about 255 nm$^2$, against about 890 nm$^2$ or more for the visible loops. For this depth, thickness and extinction distance the second setting separates the classes better, but the comparison is sensitive to $\xi$, which is known only roughly. With all else fixed, the ratio at $w=0$ is 0.62 for $\xi=57$ nm, 0.19 for 63 nm and 0.10 for 66 nm, while at $w=1$ it is 0.30, 0.17 and 0.16. At 66 nm the order is reversed. The residual image persists in every case, but no rule for the better setting follows.

This matters for (b). If every residual image were counted as a loop, each of the two images would show all the loops, and their sum would be twice the true density. The sum rule needs a classification by contrast strength, not a mere yes or no.

It also needs images that can be told apart. The table describes an isolated loop, but at $N=8.0\times10^{10}$ cm$^{-2}$ the mean spacing $N^{-1/2}$ is only 35 nm. For randomly placed loops, a fraction $1-e^{-\pi N(2R_0)^2}\approx0.63$ have another loop centre within one loop diameter in projection. Many images would then overlap. The counts in this problem are therefore idealized, and a real count at this density would need a correction for overlap.

The hidden pair have equal values because the mirror $x\leftrightarrow y$ exchanges them while preserving $\mathbf g$ and the beam direction. The visible pair are related by a mirror normal to the beam, which reverses the order in which the electron meets the phases $\alpha$. Since $\mathbf u(-\mathbf r)=-\mathbf u(\mathbf r)$ about the loop centre, this amounts to turning the image by $180^\circ$ and reversing the sign of $\alpha$. Without absorption the two rms values coincide at $w=0$ and are exchanged when $w$ changes sign, so the difference at $w=0$ in the table comes from absorption. Their images need not agree, although $\mathbf g\cdot\mathbf b$ is the same: the criterion sorts loops but does not predict their contrast.

\section*{The model beside real InP}

The lattice parameter, the extinction distance (which depends on the beam voltage), the absorption ratio and the elastic constants $C_{11},C_{12},C_{44}=101,56,46$ GPa are rough typical values, to be trusted to no more than two figures; any third figure merely fixes the input of the calculation. The loop counts and geometry are chosen. The stored density is comparable with a moderately high implant dose, roughly $10^{14}$ to $10^{15}$ cm$^{-2}$. InP is elastically anisotropic, with $2C_{44}/(C_{11}-C_{12})\approx2.0$. Compared with the isotropic medium obtained by Voigt averaging, which also gives the $\nu$ used here, cubic elasticity raises the rms far-field value of $\mathbf g\cdot\mathbf u$ for a hidden loop, taken over all directions, by 7\%. The figure depends on the choice of average, and it does not measure the change close to the dislocation. The surface effect was estimated from the field of an equal loop at twice the depth, 120 nm away. It gives $|\mathbf g\cdot\mathbf u|$ up to 0.006 at the real loop, small beside the value $\tfrac12\cdot\tfrac43=\tfrac23$ next to a visible fault, and below the rms value of about 0.035 that a hidden loop produces within 10 nm of its own depth. Making both foil surfaces traction-free changes the rms contrasts by less than one percentage point and the areas by up to about 5\%. For loops close to a surface this estimate grows and the infinite-medium field fails.

A more serious departure is a mixed loop population. Perfect loops with $\mathbf b=\tfrac a2\langle110\rangle$ may also be present after annealing. Those with $\tfrac a2[110]$ or $\tfrac a2[1\bar10]$ have $\mathbf g\cdot\mathbf b\neq0$ in one of the two images, but the other four types have $|\mathbf g\cdot\mathbf b|=1$ in both. If all six types were equally common, the sum would count perfect loops $(2\times1+4\times2)/6=5/3$ times. They must be identified with further reflections before the two counts are added. The values used here are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
InP lattice parameter (rough): 0.587 nm
C11, C12, C44 (rough): 101, 56, 46 GPa
Poisson ratio from Voigt average: 0.280
extinction distance (rough): 60 nm; absorption ratio: 0.10
loop radius, depth, foil: 10, 60, 135 nm
Burgers vector length: 0.339 nm
axis (1, 1, 1): g.b for 220, 2-20, 400 = 4/3, 0, 4/3
axis (1, 1, -1): g.b for 220, 2-20, 400 = 4/3, 0, 4/3
axis (1, -1, 1): g.b for 220, 2-20, 400 = 0, 4/3, 4/3
axis (-1, 1, 1): g.b for 220, 2-20, 400 = 0, -4/3, -4/3
orientations hidden by 220: 2 of 4
symmetry classes of loops, (001) zincblende: 2
symmetry classes of loops, full cubic point group: 1
observed loops, 220: 5.00e+10 cm^-2
observed loops, 2-20: 3.00e+10 cm^-2
total loop density: 8.00e+10 cm^-2
estimate by doubling the 220 count: 1.00e+11 cm^-2
error of doubling: +25.0 %
atoms per area in one {111} bilayer: 13.40 nm^-2
atoms per loop, formula: 4211
atoms per loop, direct lattice count: 4214
atoms stored in loops: 3.37e+14 cm^-2
image field: 40 nm x 40 nm; contrast threshold: 10 %
w=0, axis (1, 1, 1): rms contrast 42.0 %, area above threshold 1242 nm^2
w=0, axis (1, 1, -1): rms contrast 38.2 %, area above threshold 1354 nm^2
w=0, axis (1, -1, 1): rms contrast 15.0 %, area above threshold 792 nm^2
w=0, axis (-1, 1, 1): rms contrast 15.0 %, area above threshold 792 nm^2
w=0: strongest hidden / weakest visible rms: 0.391
w=1, axis (1, 1, 1): rms contrast 49.9 %, area above threshold 1100 nm^2
w=1, axis (1, 1, -1): rms contrast 30.0 %, area above threshold 893 nm^2
w=1, axis (1, -1, 1): rms contrast 7.5 %, area above threshold 255 nm^2
w=1, axis (-1, 1, 1): rms contrast 7.5 %, area above threshold 255 nm^2
w=1: strongest hidden / weakest visible rms: 0.250
anisotropy 2*C44/(C11-C12): 2.04
far-field residual g.u, cubic / isotropic: 1.07
largest g.u from image loop at twice the depth: 0.0057
\end{verbatim}
